# Time constant of a current transient from three equally spaced samples: a program that tests the result

```python
# Result under test: for I(t) = I_final - C*exp(-t/tau), read at three equally
# spaced times (spacing h), tau = h/ln(D1/D2), D1 = y1-y0, D2 = y2-y1, and
# var(tau) = (tau^2/h)^2*[s0^2/D1^2 + s1^2*(1/D1+1/D2)^2 + s2^2/D2^2]
# to first order in independent reading errors with deviations s0, s1, s2.
# Units: time in ms, current in mA/mm, temperature in K, energy in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

final_current, collapse, tau = 400.0, 80.0, 20.0
first_time, spacing, noise = 2.0, 30.0, 0.4


def current(t):
    return final_current - collapse * np.exp(-t / tau)


def estimate(y, h=spacing):
    return h / np.log((y[1] - y[0]) / (y[2] - y[1]))


def sensitivities(y, h=spacing):
    d1, d2 = y[1] - y[0], y[2] - y[1]
    t = estimate(y, h)
    return t**2 / h * np.array([1 / d1, -(1 / d1 + 1 / d2), 1 / d2])


def gradient(func, y, step=1e-3):
    rows = np.eye(len(y)) * step
    return np.array([(func(y + r) - func(y - r)) / (2 * step) for r in rows])


def sigma_from_model(h, deviations):
    # Invert the response of three readings to (I_final, C, tau).
    t = first_time + h * np.arange(3)
    e = np.exp(-t / tau)
    jac = np.column_stack([np.ones(3), -e, -collapse * t / tau**2 * e])
    inverse = np.linalg.inv(jac)
    return np.sqrt(np.sum((inverse[2] * deviations)**2))


times = first_time + spacing * np.arange(4)
all_readings = current(times)
y = all_readings[:3]
D1, D2 = np.diff(y)
B = collapse * np.exp(-first_time / tau)
x = spacing / tau
q = np.exp(-x)

# Recovery of tau, and independence of offset, gain, sign and averaging window
assert abs(estimate(y) - tau) < 1e-9
assert abs(estimate(-3.0 * y + 170.0) - tau) < 1e-9
window = 5.0
averaged = np.array([quad(current, t, t + window)[0] / window
                     for t in times[:3]])
assert abs(estimate(averaged) - tau) < 1e-7

# Sensitivities and general noise formula
sens = sensitivities(y)
numeric_sens = gradient(estimate, y)
assert np.allclose(sens, numeric_sens, rtol=1e-6)
assert abs(numeric_sens.sum()) < 1e-6
unequal = np.array([0.2, 0.7, 0.4])
assert np.isclose(np.sqrt(np.sum((sens * unequal)**2)),
                  sigma_from_model(spacing, unequal), rtol=1e-9)
sigma_tau = noise * np.sqrt(np.sum(sens**2))


def relative_error_factor(z):
    p = np.exp(-z)
    return np.sqrt(2 * (1 + p + p*p)) / (z * p * (1 - p))


for z in (0.3, 1.0, 1.5, 3.0):
    model_value = sigma_from_model(z * tau, noise * np.ones(3)) / tau
    assert np.isclose(model_value, noise / B * relative_error_factor(z),
                      rtol=1e-8)
short = sigma_from_model(0.02 * tau, np.ones(3)) * B / tau
long = sigma_from_model(12 * tau, np.ones(3)) * B / tau
assert abs(short / (np.sqrt(6) / 0.02**2) - 1) < 0.03  # next term is order z
assert abs(long / (np.sqrt(2) * np.exp(12) / 12) - 1) < 1e-3


# Best spacing: stationarity condition against direct minimisation
def stationarity(z):
    p = np.exp(-z)
    return (1 - 1/z - p/(1-p) - p*(1+2*p)/(2*(1+p+p*p)))


best_x = brentq(stationarity, 0.2, 6.0)
search = minimize_scalar(lambda h: sigma_from_model(h, noise * np.ones(3)),
                         bounds=(4.0, 100.0), method="bounded",
                         options={"xatol": 1e-6})
assert abs(search.x / tau - best_x) < 1e-4
assert np.all(np.diff(stationarity(np.linspace(0.05, 12, 2000))) > 0)

# Covariance of the differences, second-order shift, and random sampling
rng = np.random.default_rng(12345)
unit_errors = rng.standard_normal((3, 400000))
noisy = y[:, None] + noise * unit_errors
differences = np.diff(noisy, axis=0)
covariance = np.cov(differences)[0, 1]
assert abs(covariance / (-noise**2) - 1) < 0.02
assert np.all((differences[1] > 0) & (differences[0] > differences[1]))
sampled_sigma = np.std(estimate(noisy))
assert abs(sampled_sigma / sigma_tau - 1) < 0.01
naive_sigma = tau**2/spacing * noise * np.sqrt(2/D1**2 + 2/D2**2)
assert naive_sigma < 0.97 * sampled_sigma

nodes, weights = np.polynomial.hermite.hermgauss(16)
grid = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij"))
prob = np.einsum("i,j,k->ijk", weights, weights, weights) / np.pi**1.5


def quadrature_moments(s):
    values = estimate(y[:, None, None, None] + np.sqrt(2) * s * grid)
    mean = np.sum(prob * values)
    return mean, np.sqrt(np.sum(prob * (values - mean)**2))


mean_full, sd_full = quadrature_moments(noise)
mean_half, sd_half = quadrature_moments(noise / 2)
var_L = noise**2 * (2/D1**2 + 2/D2**2 + 2/(D1*D2))
mean_shift = (tau**2/spacing * noise**2 * (1/D1**2 - 1/D2**2)
              + tau**3/spacing**2 * var_L)
assert abs((mean_full - tau) / mean_shift - 1) < 0.05
departure_ratio = (sd_full/sigma_tau - 1) / (2*sd_half/sigma_tau - 1)
assert 3.5 < departure_ratio < 4.5  # first neglected term is quadratic

large_noise = 10 * noise
bad_diff = np.diff(y[:, None] + large_noise * unit_errors, axis=0)
usable = (bad_diff[1] > 0) & (bad_diff[0] > bad_diff[1])
failed_percent = 100 * (1 - usable.mean())
assert failed_percent > 0.5

# One definite set of reading errors
errors = np.array([0.3, -0.4, 0.2])
measured = y + errors
tau_measured = estimate(measured)
linear_shift = sens @ errors
assert abs((tau_measured - tau) / linear_shift - 1) < 0.05
sigma_measured = noise * np.sqrt(np.sum(sensitivities(measured)**2))

# Neglected effects: baseline drift, slow trap, stretched recovery
drift_rate = 0.01
tau_drift = estimate(y + drift_rate * times[:3])
slow_amplitude, slow_tau = 8.0, 200.0
tau_slow = estimate(y - slow_amplitude * np.exp(-times[:3] / slow_tau))
stretch = 0.8
stretched = final_current - collapse * np.exp(-(times / tau)**stretch)
tau_stretch_early = estimate(stretched[:3])
tau_stretch_late = estimate(stretched[1:])
pair_gradient = gradient(lambda v: estimate(v[1:]) - estimate(v[:3]),
                         all_readings)
pair_sigma = noise * np.linalg.norm(pair_gradient)
sigma_late = noise * np.linalg.norm(sensitivities(all_readings[1:]))
assert np.isclose(sigma_late / sigma_tau, np.exp(x), rtol=1e-8)

# Self-heating: emission rate follows T^2*exp(-E/kT), and the temperature
# follows the dissipated power without delay
boltzmann = const.k / const.e
base_temperature, activation, drain_voltage = 300.0, 0.6, 1.0
thermal_resistance = 10.0  # K mm/W


def heated_tau(resistance):
    final_T = base_temperature + resistance*drain_voltage*final_current/1000

    def rate(t, missing):
        T = (base_temperature + resistance * drain_voltage
             * (final_current - missing) / 1000)
        emission = (T/final_T)**2 * np.exp(
            -activation/boltzmann * (1/T - 1/final_T)) / tau
        return -emission * missing

    solution = solve_ivp(rate, (0, times[2]), [collapse],
                         t_eval=times[:3], rtol=1e-10, atol=1e-11)
    return estimate(final_current - solution.y[0])


assert abs(heated_tau(0.0) - tau) < 1e-5
tau_heated = heated_tau(thermal_resistance)
channel_T = base_temperature + (thermal_resistance * drain_voltage
                                * final_current / 1000)
tau_base = tau * (channel_T/base_temperature)**2 * np.exp(
    activation/boltzmann * (1/base_temperature - 1/channel_T))

# One-dimensional Poole-Frenkel barrier lowering (emission along the field),
# for an electron trap with a single positive charge when empty
field_MV_cm, optical_permittivity = 0.5, 5.4


def lowering(field):
    return np.sqrt(const.e * field * 1e8
                   / (np.pi * optical_permittivity * const.epsilon_0))


barrier_change = lowering(1.01 * field_MV_cm) - lowering(field_MV_cm)
field_percent = 100 * (np.exp(-barrier_change/(boltzmann*channel_T)) - 1)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Final current", final_current, "mA/mm", 1)
show("Initial collapse C", collapse, "mA/mm", 1)
show("Model time constant", tau, "ms", 1)
show("First reading time", first_time, "ms", 1)
show("Reading spacing h", spacing, "ms", 1)
show("Noise per reading", noise, "mA/mm", 2)
show("Missing current at first reading B", B, "mA/mm")
for i in range(3):
    show(f"Noise-free reading y{i}", y[i], "mA/mm")
show("Difference D1", D1, "mA/mm")
show("Difference D2", D2, "mA/mm")
show("Ratio D1/D2", D1 / D2, "", 4)
show("Recovered tau", estimate(y), "ms")
for i in range(3):
    show(f"Sensitivity to y{i}", sens[i], "ms per mA/mm", 4)
show("First-order sigma_tau", sigma_tau, "ms", 4)
show("Relative sigma_tau", 100 * sigma_tau / tau, "%", 2)
show("Randomly sampled sigma_tau", sampled_sigma, "ms", 4)
show("Sigma_tau if differences called independent", naive_sigma, "ms", 4)
show("Second-order mean shift", mean_shift, "ms", 4)
show("Best h/tau", best_x, "", 4)
show("Best spacing", best_x * tau, "ms", 2)
show("Sigma_tau at best spacing", search.fun, "ms", 4)
show("Large-noise trial, noise", large_noise, "mA/mm", 1)
show("Large-noise records without positive tau", failed_percent, "%", 2)
for i in range(3):
    print(f"Reading {i}: error {errors[i]:+.1f}, value {measured[i]:.3f} mA/mm")
show("Tau from readings with errors", tau_measured, "ms")
show("First-order predicted shift", linear_shift, "ms")
show("Actual shift", tau_measured - tau, "ms")
show("Sigma_tau estimated from these readings", sigma_measured, "ms")
show("Baseline drift rate", drift_rate, "mA/mm per ms")
show("Apparent tau with drift", tau_drift, "ms")
print(f"Slow trap: {slow_amplitude:.1f} mA/mm, {slow_tau:.1f} ms")
show("Apparent tau with slow trap", tau_slow, "ms")
show("Stretching exponent", stretch, "", 2)
show("Stretched: tau from readings 0,1,2", tau_stretch_early, "ms")
show("Stretched: tau from readings 1,2,3", tau_stretch_late, "ms")
show("First-order single-exponential noise of late tau", sigma_late, "ms")
show("First-order single-exponential noise of late minus early tau", pair_sigma, "ms")
show("Trap activation energy", activation, "eV", 2)
show("Drain voltage", drain_voltage, "V", 1)
show("Thermal resistance", thermal_resistance, "K mm/W", 1)
show("Baseplate temperature", base_temperature, "K", 1)
show("Final channel temperature", channel_T, "K", 1)
show("Apparent tau with changing self-heating", tau_heated, "ms")
show("True tau at baseplate temperature", tau_base, "ms")
show("Poole-Frenkel field", field_MV_cm, "MV/cm", 2)
show("High-frequency relative permittivity", optical_permittivity, "", 1)
show("Poole-Frenkel lowering", lowering(field_MV_cm), "eV")
show("Tau change for 1% higher field", field_percent, "%", 2)
print("all assertions hold")
```

Printed output:

```
Final current: 400.0 mA/mm
Initial collapse C: 80.0 mA/mm
Model time constant: 20.0 ms
First reading time: 2.0 ms
Reading spacing h: 30.0 ms
Noise per reading: 0.40 mA/mm
Missing current at first reading B: 72.387 mA/mm
Noise-free reading y0: 327.613 mA/mm
Noise-free reading y1: 383.848 mA/mm
Noise-free reading y2: 396.396 mA/mm
Difference D1: 56.235 mA/mm
Difference D2: 12.548 mA/mm
Ratio D1/D2: 4.4817
Recovered tau: 20.000 ms
Sensitivity to y0: 0.2371 ms per mA/mm
Sensitivity to y1: -1.2997 ms per mA/mm
Sensitivity to y2: 1.0626 ms per mA/mm
First-order sigma_tau: 0.6782 ms
Relative sigma_tau: 3.39 %
Randomly sampled sigma_tau: 0.6778 ms
Sigma_tau if differences called independent: 0.6159 ms
Second-order mean shift: 0.0101 ms
Best h/tau: 1.5904
Best spacing: 31.81 ms
Sigma_tau at best spacing: 0.6758 ms
Large-noise trial, noise: 4.0 mA/mm
Large-noise records without positive tau: 1.33 %
Reading 0: error +0.3, value 327.913 mA/mm
Reading 1: error -0.4, value 383.448 mA/mm
Reading 2: error +0.2, value 396.596 mA/mm
Tau from readings with errors: 20.822 ms
First-order predicted shift: 0.804 ms
Actual shift: 0.822 ms
Sigma_tau estimated from these readings: 0.707 ms
Baseline drift rate: 0.010 mA/mm per ms
Apparent tau with drift: 20.247 ms
Slow trap: 8.0 mA/mm, 200.0 ms
Apparent tau with slow trap: 20.740 ms
Stretching exponent: 0.80
Stretched: tau from readings 0,1,2: 20.999 ms
Stretched: tau from readings 1,2,3: 27.881 ms
First-order single-exponential noise of late tau: 3.039 ms
First-order single-exponential noise of late minus early tau: 3.481 ms
Trap activation energy: 0.60 eV
Drain voltage: 1.0 V
Thermal resistance: 10.0 K mm/W
Baseplate temperature: 300.0 K
Final channel temperature: 304.0 K
Apparent tau with changing self-heating: 20.794 ms
True tau at baseplate temperature: 27.872 ms
Poole-Frenkel field: 0.50 MV/cm
High-frequency relative permittivity: 5.4
Poole-Frenkel lowering: 0.231 eV
Tau change for 1% higher field: -4.30 %
all assertions hold
```
